# Why neighbouring dihydrides on ideal silicon (100) tilt: test program

```python
"""Why neighbouring dihydrides on ideal Si(100) tilt.

Result under test: facing hydrogens of upright SiH2 units are d0 = s - w apart.
A common tilt t gives d^2 = s^2 + w^2 - 2 s w cos(t), and the energy per unit is
K t^2/2 + V(d). The upright row is unstable exactly when F(d0) s w/d0 > K.
s: distance between units; w: H-H width of a unit; r: Si-H length;
K: H-Si-Si bending constant; V: H-H repulsion; F = -dV/dd.
Lengths are in angstrom, energies in eV, angles in radians inside the program.
"""
import numpy as np
from scipy import constants
from scipy.optimize import brentq, minimize, minimize_scalar
from scipy.spatial.transform import Rotation

lattice = constants.physical_constants["lattice parameter of silicon"][0] * 1e10
r = 1.5
K = 3.0
K_hsih = 3.0
V_ref, d_ref, decay = 0.1, 2.0, 0.3

s = lattice / np.sqrt(2)
bond = np.sqrt(3) * lattice / 4
half = np.arccos(1 / np.sqrt(3))       # half of the tetrahedral angle
w = 2 * r * np.sqrt(2 / 3)
d0 = 2 * np.sqrt(2 / 3) * (bond - r)
deg = np.degrees


def repulsion(d):
    return V_ref * np.exp(-(d - d_ref) / decay)


def force(d):
    return repulsion(d) / decay


def contact(t_left, t_right, closing=0.0):
    """Facing H-H distance from explicit positions of two neighbouring units."""
    b = half - closing
    x = s - r * np.sin(b - t_right) - r * np.sin(b + t_left)
    z = r * np.cos(b - t_right) - r * np.cos(b + t_left)
    return np.hypot(x, z)


def tilt_distance(t, width=w):
    return np.sqrt(s**2 + width**2 - 2 * s * width * np.cos(t))


def energy(t, stiffness=K, scale=1.0):
    return stiffness * t**2 / 2 + scale * repulsion(contact(t, t))


# Explicit lattice: hydrogens replace the missing upper neighbours.
def lattice_distances(t):
    axis = np.array([1.0, -1.0, 0.0]) / np.sqrt(2)
    arms = r * np.array([[1, 1, 1], [-1, -1, 1]]) / np.sqrt(3)
    arms = Rotation.from_rotvec(t * axis).apply(arms)
    found = []
    for i in range(-2, 3):
        for j in range(-2, 3):
            if (i, j) != (0, 0):
                site = lattice / 2 * np.array([i + j, i - j, 0])
                for own in arms:
                    for other in arms:
                        found.append(np.linalg.norm(site + other - own))
    return np.sort(found)


for t in (0.0, 0.2, 0.4):
    distances = lattice_distances(t)
    assert np.allclose(distances[:2], tilt_distance(t), atol=1e-10)
    assert distances[2] > 3.8          # two shared contacts: one per unit
assert abs(lattice_distances(0.0)[0] - d0) < 1e-10
next_distance = lattice_distances(0.0)[2]


# Bending from the actual bond angles.
def bond_angles(t, closing):
    b = half - closing
    h1 = np.array([np.sin(b + t), 0, np.cos(b + t)])
    h2 = np.array([-np.sin(b - t), 0, np.cos(b - t)])
    backs = [np.array([0, sign * np.sin(half), -np.cos(half)]) for sign in (1, -1)]
    back_angles = np.array([np.arccos(h @ v) for h in (h1, h2) for v in backs])
    return back_angles, np.arccos(np.clip(h1 @ h2, -1, 1))


def angle_bending(t, closing):
    back_angles, hsih = bond_angles(t, closing)
    return (K * np.sum((back_angles - 2 * half)**2) / 2
            + K_hsih * (hsih - 2 * half)**2 / 2)


step = 1e-3
curv_t = (angle_bending(step, 0) + angle_bending(-step, 0)) / step**2
curv_c = (angle_bending(0, step) + angle_bending(0, -step)) / step**2
cross = (angle_bending(step, step) - angle_bending(step, -step)
         - angle_bending(-step, step) + angle_bending(-step, -step)) / (4 * step**2)
assert abs(curv_t - K) < 1e-3
assert abs(curv_c - (K + 4 * K_hsih)) < 1e-3
assert abs(cross) < 1e-3

# Threshold and equilibrium tilt.
F0 = force(d0)
F_threshold = K * d0 / (s * w)
curvature = K - F0 * s * w / d0
h = 1e-4
numeric_curvature = (energy(h) - 2 * energy(0) + energy(-h)) / h**2
assert abs(numeric_curvature - curvature) < 1e-3


def stationary_tilt(stiffness):
    def slope(t):
        d = tilt_distance(t)
        return stiffness * t - force(d) * s * w * np.sin(t) / d
    return brentq(slope, 1e-3, np.pi)


def direct_tilt(stiffness):
    return minimize_scalar(lambda t: energy(t, stiffness), bounds=(0, 1.5),
                           method="bounded", options={"xatol": 1e-10}).x


tilt = stationary_tilt(K)
for stiffness in (K / 2, K, 2 * K):
    assert abs(stationary_tilt(stiffness) - direct_tilt(stiffness)) < 1e-5
d_tilt = tilt_distance(tilt)
gain = energy(0) - energy(tilt)
assert gain > 0

scan = np.linspace(0, np.pi, 6001)
critical_scale = F_threshold / F0
assert np.argmin(energy(scan, scale=0.95 * critical_scale)) == 0
assert np.argmin(energy(scan, scale=1.05 * critical_scale)) > 0
for scale, turns in ((0.95 * critical_scale, 0), (1.05 * critical_scale, 1), (1, 1)):
    signs = np.sign(np.diff(energy(scan, scale=scale)))
    assert np.count_nonzero(np.diff(signs)) == turns

# Tilt waves on a ring: finite-difference Hessian against the wave formula.
number = 8


def ring_energy(t):
    return np.sum(K * t**2 / 2 + repulsion(contact(t, np.roll(t, -1))))


hessian = np.zeros((number, number))
unit = np.eye(number) * h
for i in range(number):
    for j in range(number):
        hessian[i, j] = (ring_energy(unit[i] + unit[j]) - ring_energy(unit[i] - unit[j])
                         - ring_energy(unit[j] - unit[i])
                         + ring_energy(-unit[i] - unit[j])) / (4 * h**2)


def wave_stiffness(q):
    p, height = w / 2, r / np.sqrt(3)
    return (K - F0 * (2 * p + 2 * p**2 / d0 * (1 + np.cos(q)))
            + 2 * F0 / decay * height**2 * (1 - np.cos(q)))


waves = wave_stiffness(2 * np.pi * np.arange(number) / number)
assert np.allclose(np.linalg.eigvalsh(hessian), np.sort(waves), atol=2e-3)
assert np.argmin(waves) == 0

# Exhaustive search of all tilt patterns on an angle grid, rings of 2 to 12 units.
grid = np.radians(np.arange(-45, 46))
left, right = np.meshgrid(grid, grid, indexing="ij")
pair = K * (left**2 + right**2) / 4 + repulsion(contact(left, right))
uniform_best = np.min(np.diag(pair))
paths = pair.copy()
for length in range(2, 13):
    paths = np.array([np.min(row[:, None] + pair, axis=0) for row in paths])
    assert abs(np.min(np.diag(paths)) / length - uniform_best) < 1e-10


# Let the H-Si-H angle close as well.
def joint_energy(t, closing):
    return (K * t**2 / 2 + (K + 4 * K_hsih) * closing**2 / 2
            + repulsion(contact(t, t, closing)))


upright = minimize_scalar(lambda c: joint_energy(0, c), bounds=(0, 0.6),
                          method="bounded", options={"xatol": 1e-10})
closing_up = upright.x
w_up = 2 * r * np.sin(half - closing_up)
d_up = s - w_up
ratio_up = force(d_up) * s * w_up / (d_up * K)
numeric_up = (joint_energy(h, closing_up) - 2 * joint_energy(0, closing_up)
              + joint_energy(-h, closing_up)) / h**2
assert abs(numeric_up - K * (1 - ratio_up)) < 1e-3
assert ratio_up > 1
options = {"xatol": 1e-9, "fatol": 1e-13, "maxiter": 2000}
joint = minimize(lambda v: joint_energy(*v), [0.3, 0.1],
                 method="Nelder-Mead", options=options)
full = minimize(lambda v: angle_bending(*v) + repulsion(contact(v[0], v[0], v[1])),
                [0.3, 0.1], method="Nelder-Mead", options=options)
assert joint.success and full.success
assert joint.fun < upright.fun - 1e-4
assert abs(joint.x[0]) > 0.01 and abs(full.x[0]) > 0.01

ev_to_kj_mol = constants.e * constants.N_A / 1000
print(f"Silicon lattice parameter a: {lattice:.4f} angstrom")
print(f"Si-Si bond length b: {bond:.4f} angstrom")
print(f"Si-H bond length r (input): {r:.2f} angstrom")
print(f"Distance between units s: {s:.4f} angstrom")
print(f"H-H width of one unit w: {w:.4f} angstrom")
print(f"Facing H-H separation, upright d0: {d0:.4f} angstrom")
print(f"Next H-H separation between units: {next_distance:.4f} angstrom")
print(f"Bending constant K (input): {K:.2f} eV/rad^2")
print(f"H-Si-H bending constant K' (input): {K_hsih:.2f} eV/rad^2")
print(f"Repulsion at reference distance (input): {V_ref:.2f} eV")
print(f"Reference distance (input): {d_ref:.2f} angstrom")
print(f"Repulsion decay length (input): {decay:.2f} angstrom")
print(f"Repulsion V(d0): {repulsion(d0):.4f} eV")
print(f"Repulsive force F(d0): {F0:.4f} eV/angstrom")
print(f"Threshold force for tilting: {F_threshold:.4f} eV/angstrom")
print(f"Force divided by threshold: {F0 / F_threshold:.3f} (no unit)")
print(f"Energy curvature at zero tilt: {curvature:.3f} eV/rad^2")
print(f"Equilibrium tilt: {deg(tilt):.2f} degrees")
print(f"Facing H-H separation, tilted: {d_tilt:.4f} angstrom")
print(f"Bending energy at equilibrium: {K * tilt**2 / 2:.4f} eV per unit")
print(f"Repulsion at equilibrium: {repulsion(d_tilt):.4f} eV per unit")
print(f"Total energy at equilibrium: {energy(tilt):.4f} eV per unit")
print(f"Energy gain by tilting: {gain:.4f} eV per unit")
print(f"Energy gain by tilting: {gain * ev_to_kj_mol:.1f} kJ/mol of units")
for angle in (10, 20, 30):
    print(f"Total energy at tilt {angle} degrees: {energy(np.radians(angle)):.4f} eV")
for stiffness in (K / 2, 2 * K):
    print(f"Tilt for K = {stiffness:.1f} eV/rad^2: "
          f"{deg(stationary_tilt(stiffness)):.2f} degrees")
print(f"Wave stiffness, all tilts alike: {wave_stiffness(0):.3f} eV/rad^2")
print(f"Wave stiffness, alternating tilts: {wave_stiffness(np.pi):.3f} eV/rad^2")
print(f"Best common tilt on 1-degree grid: "
      f"{abs(deg(grid[np.argmin(np.diag(pair))])):.0f} degrees")
print(f"Upright, angle relaxed: H-Si-H {deg(2 * (half - closing_up)):.2f} degrees")
print(f"Upright, angle relaxed: H-H separation {d_up:.4f} angstrom")
print(f"Upright, angle relaxed: energy {upright.fun:.4f} eV per unit")
print(f"Upright, angle relaxed: force/threshold {ratio_up:.3f} (no unit)")
print(f"Joint minimum: tilt {deg(abs(joint.x[0])):.2f} degrees")
print(f"Joint minimum: H-Si-H {deg(2 * (half - joint.x[1])):.2f} degrees")
print(f"Joint minimum: H-H separation "
      f"{contact(joint.x[0], joint.x[0], joint.x[1]):.4f} angstrom")
print(f"Joint minimum: energy {joint.fun:.4f} eV per unit")
print(f"Joint minimum with actual bond angles: tilt {deg(abs(full.x[0])):.2f} degrees")
print("all assertions hold")
```

Running it gives:

```
Silicon lattice parameter a: 5.4310 angstrom
Si-Si bond length b: 2.3517 angstrom
Si-H bond length r (input): 1.50 angstrom
Distance between units s: 3.8403 angstrom
H-H width of one unit w: 2.4495 angstrom
Facing H-H separation, upright d0: 1.3908 angstrom
Next H-H separation between units: 3.8403 angstrom
Bending constant K (input): 3.00 eV/rad^2
H-Si-H bending constant K' (input): 3.00 eV/rad^2
Repulsion at reference distance (input): 0.10 eV
Reference distance (input): 2.00 angstrom
Repulsion decay length (input): 0.30 angstrom
Repulsion V(d0): 0.7619 eV
Repulsive force F(d0): 2.5395 eV/angstrom
Threshold force for tilting: 0.4436 eV/angstrom
Force divided by threshold: 5.725 (no unit)
Energy curvature at zero tilt: -14.176 eV/rad^2
Equilibrium tilt: 22.22 degrees
Facing H-H separation, tilted: 1.8252 angstrom
Bending energy at equilibrium: 0.2256 eV per unit
Repulsion at equilibrium: 0.1791 eV per unit
Total energy at equilibrium: 0.4047 eV per unit
Energy gain by tilting: 0.3572 eV per unit
Energy gain by tilting: 34.5 kJ/mol of units
Total energy at tilt 10 degrees: 0.5930 eV
Total energy at tilt 20 degrees: 0.4115 eV
Total energy at tilt 30 degrees: 0.4804 eV
Tilt for K = 1.5 eV/rad^2: 27.15 degrees
Tilt for K = 6.0 eV/rad^2: 16.67 degrees
Wave stiffness, all tilts alike: -14.176 eV/rad^2
Wave stiffness, alternating tilts: 22.175 eV/rad^2
Best common tilt on 1-degree grid: 22 degrees
Upright, angle relaxed: H-Si-H 93.20 degrees
Upright, angle relaxed: H-H separation 1.6606 angstrom
Upright, angle relaxed: energy 0.4612 eV per unit
Upright, angle relaxed: force/threshold 1.736 (no unit)
Joint minimum: tilt 20.02 degrees
Joint minimum: H-Si-H 103.45 degrees
Joint minimum: H-H separation 1.8163 angstrom
Joint minimum: energy 0.3883 eV per unit
Joint minimum with actual bond angles: tilt 20.92 degrees
all assertions hold
```
